# Splitting a j-dependent core potential into average and spin-orbit parts: a program that tests the result

```python
"""
Result under test, for one electron with orbital angular momentum l:
  V_plus P(j=l+1/2) + V_minus P(j=l-1/2)
    = V_av P_l + 2 (V_plus - V_minus)/(2l+1) P_l l.s P_l,
  V_av = (l V_minus + (l+1) V_plus)/(2l+1).
V_plus, V_minus : radial potentials of the two j channels
P_l             : projector on orbital angular momentum l, both spins
l, s            : dimensionless angular momenta (hbar removed)
Also tested: the angular kernel of the operator and the energies of a
model p electron. Hartree atomic units throughout.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import gamma, lpmv, eval_legendre
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def l_dot_s(l):
    """l.s from ladder operators; basis |m>|spin>, m ascending, up first."""
    m = np.arange(-l, l + 1)
    lz = np.diag(m.astype(float))
    raise_l = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    sz = np.diag([0.5, -0.5])
    raise_s = np.array([[0.0, 1.0], [0.0, 0.0]])
    return (np.kron(lz, sz) + 0.5 * np.kron(raise_l, raise_s.T)
            + 0.5 * np.kron(raise_l.T, raise_s))


def j_projector(l, two_j):
    """Sum over M of |l j M><l j M| from Clebsch-Gordan coefficients."""
    dim = 2 * (2 * l + 1)
    proj = np.zeros((dim, dim))
    for two_m in range(-two_j, two_j + 1, 2):
        vec = np.zeros(dim)
        for spin, two_s in ((0, 1), (1, -1)):
            ml = (two_m - two_s) // 2
            if abs(ml) <= l:
                vec[2 * (ml + l) + spin] = float(clebsch_gordan(
                    l, Rational(1, 2), Rational(two_j, 2),
                    ml, Rational(two_s, 2), Rational(two_m, 2)))
        proj += np.outer(vec, vec)
    return proj


def harmonics(l, n):
    """Y_lm(n), m = -l..l, Condon-Shortley phase."""
    phi = math.atan2(n[1], n[0])
    values = []
    for m in range(-l, l + 1):
        k = abs(m)
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - k) / math.factorial(l + k))
        y = norm * lpmv(k, l, n[2]) * np.exp(1j * k * phi)
        values.append(y if m >= 0 else (-1) ** k * np.conj(y))
    return np.array(values)


def kernel_from_sum(l, operator, n1, n2):
    """2x2 spin matrix <n1|operator|n2> from explicit harmonics."""
    a1 = np.kron(harmonics(l, n1)[None, :], np.eye(2))
    a2 = np.kron(harmonics(l, n2)[None, :], np.eye(2))
    return a1 @ operator @ a2.conj().T


def kernel_formula(l, v_plus, v_minus, n1, n2):
    x = float(np.dot(n1, n2))
    coeffs = np.zeros(l + 1)
    coeffs[l] = 1.0
    slope = np.polynomial.legendre.Legendre(coeffs).deriv()(x)
    average = (l * v_minus + (l + 1) * v_plus) / (2 * l + 1)
    spin_part = np.einsum("k,kab->ab", np.cross(n1, n2), SIGMA)
    return (average * (2 * l + 1) / (4 * math.pi) * eval_legendre(l, x)
            * np.eye(2)
            - 1j * (v_plus - v_minus) / (4 * math.pi) * slope * spin_part)


# ---- operator identity, spin trace and kernel for several l ----
rng = np.random.default_rng(7)
worst_split = worst_trace = worst_kernel = 0.0
for l in range(5):
    v_plus, v_minus = rng.normal(size=2)
    direct = (v_plus * j_projector(l, 2 * l + 1)
              + v_minus * j_projector(l, 2 * l - 1))
    average = (l * v_minus + (l + 1) * v_plus) / (2 * l + 1)
    split = (average * np.eye(2 * (2 * l + 1))
             + 2 * (v_plus - v_minus) / (2 * l + 1) * l_dot_s(l))
    worst_split = max(worst_split, np.abs(direct - split).max())
    blocks = direct.reshape(2 * l + 1, 2, 2 * l + 1, 2)
    half_trace = 0.5 * np.einsum("asbs->ab", blocks)
    worst_trace = max(worst_trace, np.abs(
        half_trace - average * np.eye(2 * l + 1)).max())
    for _ in range(3):
        n1, n2 = rng.normal(size=(2, 3))
        n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
        gap = (kernel_from_sum(l, direct, n1, n2)
               - kernel_formula(l, v_plus, v_minus, n1, n2))
        worst_kernel = max(worst_kernel, np.abs(gap).max())
assert worst_split < 1e-12
assert worst_trace < 1e-12
assert worst_kernel < 1e-12

# ---- model p electron: V = -Q/r + B exp(-b r^2), B depends on j ----
L = 1
Q, B_MINUS, B_PLUS, WIDTH = 2.0, 2.0, 3.0, 1.0


def potential(r, height):
    return -Q / r + height * np.exp(-WIDTH * r**2)


def moment(power, exponent):
    """Integral of r^power exp(-exponent r^2) from 0 to infinity."""
    half = (power + 1) / 2
    return gamma(half) / (2 * exponent**half)


# Radial basis u(r) = r^(L+1) exp(-a r^2), all integrals analytic.
a = 0.02 * 1.8 ** np.arange(16)
p = a[:, None] + a[None, :]
ab = np.outer(a, a)
overlap = moment(2 * L + 2, p)
kinetic = 0.5 * (((L + 1)**2 + L * (L + 1)) * moment(2 * L, p)
                 - 2 * (L + 1) * p * moment(2 * L + 2, p)
                 + 4 * ab * moment(2 * L + 4, p))
coulomb = -Q * moment(2 * L + 1, p)
gaussian = moment(2 * L + 2, p + WIDTH)
scale = 1 / np.sqrt(np.diag(overlap))
s_val, s_vec = eigh(overlap * np.outer(scale, scale))
to_ortho = scale[:, None] * s_vec / np.sqrt(s_val)
core = to_ortho.T @ (kinetic + coulomb) @ to_ortho
bump = to_ortho.T @ gaussian @ to_ortho
core, bump = 0.5 * (core + core.T), 0.5 * (bump + bump.T)


def lowest(height):
    return eigh(core + height * bump, eigvals_only=True)[0]


def lowest_on_grid(height, r_max=30.0, points=6000):
    h = r_max / points
    r = h * np.arange(1, points)
    diagonal = 1 / h**2 + L * (L + 1) / (2 * r**2) + potential(r, height)
    return eigh_tridiagonal(diagonal, np.full(points - 2, -0.5 / h**2),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


b_av = (L * B_MINUS + (L + 1) * B_PLUS) / (2 * L + 1)
delta_b = B_PLUS - B_MINUS
e_minus, e_plus = lowest(B_MINUS), lowest(B_PLUS)
levels, states = eigh(core + b_av * bump)
e_av = levels[0]

# The basis reproduces the hydrogen-like 2p level and the grid energies.
assert abs(lowest(0.0) + Q**2 / 8) < 1e-5
for height, energy in ((B_MINUS, e_minus), (B_PLUS, e_plus), (b_av, e_av)):
    # grid error is of order (0.005 bohr)^2
    assert abs(lowest_on_grid(height) - energy) < 5e-5

# The split Hamiltonian in the full space gives the separate j levels.
h_split = (np.kron(core + b_av * bump, np.eye(6))
           + 2 * delta_b / (2 * L + 1) * np.kron(bump, l_dot_s(L)))
full_levels = eigh(h_split, eigvals_only=True)[:6]
assert np.allclose(full_levels, [e_minus] * 2 + [e_plus] * 4, atol=1e-9)

# Perturbation sums for the full difference V_plus - V_minus.
elements = delta_b * (states.T @ bump @ states[:, 0])
first = elements[0]
second = np.sum(elements[1:]**2 / (levels[0] - levels[1:]))
mean = (L * e_minus + (L + 1) * e_plus) / (2 * L + 1)
splitting = e_plus - e_minus
second_estimate = first - second / (2 * L + 1)
mean_estimate = e_av + second * L * (L + 1) / (2 * L + 1)**2
assert mean < e_av
assert abs(second_estimate - splitting) < abs(first - splitting)

# Second-order laws with the difference reduced, average potential fixed.
eps = 0.01
small_plus = lowest(b_av + eps * delta_b * L / (2 * L + 1))
small_minus = lowest(b_av - eps * delta_b * (L + 1) / (2 * L + 1))
small_mean = (L * small_minus + (L + 1) * small_plus) / (2 * L + 1)
mean_curvature = (small_mean - e_av) / eps**2
split_curvature = ((small_plus - small_minus) / eps - first) / eps
# remaining third-order terms are smaller by a factor of order eps
assert abs(mean_curvature / (second * L * (L + 1) / (2 * L + 1)**2) - 1) < 0.01
assert abs(split_curvature / (-second / (2 * L + 1)) - 1) < 0.01

# ---- values at one radius and one pair of directions ----
r0 = 1.0
vp, vm = potential(r0, B_PLUS), potential(r0, B_MINUS)
v_av = (L * vm + (L + 1) * vp) / (2 * L + 1)
so_factor = 2 * (vp - vm) / (2 * L + 1)
ls_values = np.linalg.eigvalsh(l_dot_s(L))
rebuilt = v_av + so_factor * ls_values
assert np.allclose(rebuilt, [vm] * 2 + [vp] * 4, atol=1e-12)
direct = vp * j_projector(L, 2 * L + 1) + vm * j_projector(L, 2 * L - 1)
kernel_xy = kernel_from_sum(L, direct, np.array([1.0, 0, 0]),
                            np.array([0, 1.0, 0]))

print(f"largest error, operator split, l=0..4: {worst_split:.1e}")
print(f"largest error, half spin trace, l=0..4: {worst_trace:.1e}")
print(f"largest error, angular kernel, l=0..4: {worst_kernel:.1e}")
print(f"model: l = {L}, Q = {Q:.1f}, b = {WIDTH:.1f} bohr^-2")
print(f"model: B_minus = {B_MINUS:.1f}, B_plus = {B_PLUS:.1f} hartree")
print(f"B of average potential: {b_av:.6f} hartree")
print(f"radius r: {r0:.1f} bohr")
print(f"V_minus(r): {vm:.6f} hartree")
print(f"V_plus(r): {vp:.6f} hartree")
print(f"V_plus - V_minus at r: {vp - vm:.6f} hartree")
print(f"V_av(r): {v_av:.6f} hartree")
print(f"plain mean of V_plus, V_minus at r: {(vp + vm) / 2:.6f} hartree")
print(f"factor of l.s at r: {so_factor:.6f} hartree")
print(f"l.s eigenvalue, j=1/2: {ls_values[0]:.4f}")
print(f"l.s eigenvalue, j=3/2: {ls_values[-1]:.4f}")
print(f"spin-orbit shift at r, j=1/2: {so_factor * ls_values[0]:.6f} hartree")
print(f"spin-orbit shift at r, j=3/2: {so_factor * ls_values[-1]:.6f} hartree")
print("kernel at r, n=x, n'=y (hartree):")
print(f"  up-up: {kernel_xy[0, 0].real + 0.0:.6f} "
      f"{kernel_xy[0, 0].imag:+.6f} i")
print(f"  down-down: {kernel_xy[1, 1].real + 0.0:.6f} "
      f"{kernel_xy[1, 1].imag:+.6f} i")
print(f"  largest spin-flip modulus: "
      f"{max(abs(kernel_xy[0, 1]), abs(kernel_xy[1, 0])):.6f}")
print(f"lowest p level, j=1/2: {e_minus:.6f} hartree")
print(f"lowest p level, j=3/2: {e_plus:.6f} hartree")
print(f"lowest p level, average potential E_av: {e_av:.6f} hartree")
print(f"weighted mean of j levels: {mean:.6f} hartree")
print(f"weighted mean minus E_av: {mean - e_av:.6f} hartree")
print(f"second-order estimate of that: {mean_estimate - e_av:.6f} hartree")
print(f"first-order splitting D: {first:.6f} hartree")
print(f"second-order sum C: {second:.6f} hartree")
print(f"splitting to second order: {second_estimate:.6f} hartree")
print(f"splitting from the j levels: {splitting:.6f} hartree")
print(f"splitting from the j levels: {splitting * HARTREE_EV:.4f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
largest error, operator split, l=0..4: 1.1e-16
largest error, half spin trace, l=0..4: 5.6e-17
largest error, angular kernel, l=0..4: 1.2e-16
model: l = 1, Q = 2.0, b = 1.0 bohr^-2
model: B_minus = 2.0, B_plus = 3.0 hartree
B of average potential: 2.666667 hartree
radius r: 1.0 bohr
V_minus(r): -1.264241 hartree
V_plus(r): -0.896362 hartree
V_plus - V_minus at r: 0.367879 hartree
V_av(r): -1.018988 hartree
plain mean of V_plus, V_minus at r: -1.080301 hartree
factor of l.s at r: 0.245253 hartree
l.s eigenvalue, j=1/2: -1.0000
l.s eigenvalue, j=3/2: 0.5000
spin-orbit shift at r, j=1/2: -0.245253 hartree
spin-orbit shift at r, j=3/2: 0.122626 hartree
kernel at r, n=x, n'=y (hartree):
  up-up: -0.000000 -0.029275 i
  down-down: -0.000000 +0.029275 i
  largest spin-flip modulus: 0.000000
lowest p level, j=1/2: -0.418209 hartree
lowest p level, j=3/2: -0.398465 hartree
lowest p level, average potential E_av: -0.404204 hartree
weighted mean of j levels: -0.405046 hartree
weighted mean minus E_av: -0.000842 hartree
second-order estimate of that: -0.000783 hartree
first-order splitting D: 0.018321 hartree
second-order sum C: -0.003524 hartree
splitting to second order: 0.019496 hartree
splitting from the j levels: 0.019744 hartree
splitting from the j levels: 0.5373 eV
ALL CHECKS PASSED
```
